Energy conservation and temperature laws for LO-phonon decay in three semiconductors

**Problem**

A zone-centre longitudinal optical (LO) phonon of frequency ω₀ decays through cubic anharmonicity into two phonons. Three channels are considered:

- Klemens: two longitudinal acoustic (LA) phonons of equal frequency.
- Ridley: one transverse optical (TO) phonon and one acoustic phonon, here taken as LA.
- Vallée-Bogani: a lower phonon of the LO branch and one transverse acoustic (TA) phonon.

The materials are zinc-blende GaAs, followed along [111], and wurtzite GaN and InN, followed along the c axis. Frequencies are given as wavenumbers in cm⁻¹. The data are rough band edges, rounded to two figures; they do not reproduce any particular published dispersion curve.

GaAs: LO 290, TO 270; edges LO 240, TO 260, LA 210, TA 62.
GaN: LO 730, TO 560; edges LO 690, TO 570, LA 330, TA 140.
InN: LO 590, TO 480; edges LO 550, TO 490, LA 220, TA 87.

The highest acoustic frequency anywhere in the zone is roughly 230, 340 and 270 for GaAs, GaN and InN.

Let d be the spacing of successive bilayers and k = πx/d the wavevector along the axis, on branches unfolded so that 0 ≤ |x| ≤ 1. The edge x = 1 is the L point in GaAs. In wurtzite, whose cell holds two bilayers, it folds back to the zone centre. Between centre and edge use, with s = sin(πx/2),

ω_ac(x) = ω_ac,e s,
ω_op(x) = ω_op,Γ + (ω_op,e − ω_op,Γ) s².

(a) Which pairs of unfolded wavevectors conserve crystal momentum?
(b) Test energy conservation for each channel and material, and judge how far the rough data support each verdict.
(c) Derive the temperature law of the decay rate and apply it to each channel.

**Solution**

**(a) Momentum**

The initial phonon has zero wavevector. Let the products have signed wavevectors x₁ and x₂. Bilayer number n contributes to the decay amplitude with a coupling gₙ and a phase, so the amplitude is proportional to

A = Σₙ gₙ exp[iπ(x₁ + x₂)n].

The overall sign of the phase is immaterial.

In zinc-blende a primitive translation carries each bilayer into the next. Its lateral part adds no phase for wavevectors along the axis, so gₙ is constant. The sum then vanishes unless x₁ + x₂ is an even integer. Apart from the edge itself, this means x₂ = −x₁.

In wurtzite the structure repeats after two bilayers, and the general form is gₙ = g + g′(−1)ⁿ. Since (−1)ⁿ = exp(iπn), the second term contributes when x₁ + x₂ is an odd integer. Frequencies are even in x, so with magnitudes in the range 0 to 1 the possibilities are

direct pairing: x₂ = x₁,
folded pairing: x₂ = 1 − x₁ (wurtzite).

The folded pairing is ordinary momentum conservation in the smaller wurtzite zone, expressed on unfolded branches. It says what momentum permits; whether g′ is nonzero is a question of symmetry, taken up at the end of part (b).

**(b) Energy**

*Klemens.* Equal products satisfy 2ω_LA,e s = ω₀, hence

s = ω₀/(2ω_LA,e).

For GaAs, s = 290/(2 × 210) = 0.69. This is below 1, so the channel is open, with two products at 145.

For the nitrides a stronger argument is available. No two acoustic phonons, in any direction or pairing, can have a total frequency above twice the acoustic maximum:

GaN: 2 × 340 = 680 < 730,
InN: 2 × 270 = 540 < 590.

Klemens decay is therefore closed in both, as is decay into two unequal acoustic phonons.

To judge the margin, raise the product frequencies by a fraction p and lower ω₀ by the same fraction. The verdict reverses when

(ω₁ + ω₂)(1 + p) = ω₀(1 − p),
p = (ω₀ − ω₁ − ω₂)/(ω₀ + ω₁ + ω₂).

This gives p = 50/1410 = 3.5% for GaN and 50/1130 = 4.4% for InN. Rounding alone, at most 5 cm⁻¹ in each of these inputs, cannot close either gap. A larger error in the rough acoustic maximum could.

*Ridley, direct pairing.* Define g = ω₀ − ω_TO and D = ω_TO,e − ω_TO, where g now denotes a frequency gap. Energy conservation reads

ω_TO + D s² + ω_LA,e s = ω₀,
D s² + ω_LA,e s − g = 0.

The root that remains finite as D → 0 is

s = [−ω_LA,e + √(ω_LA,e² + 4Dg)]/(2D).

Multiplying numerator and denominator by ω_LA,e + √(ω_LA,e² + 4Dg) turns the numerator into 4Dg, so that

s = 2g/[ω_LA,e + √(ω_LA,e² + 4Dg)].

For GaAs, g = 20 and D = −10:

s = 40/[210 + √(44100 − 800)] = 0.096.

The acoustic product is at 210s ≈ 20 and the TO product at about 270. For GaN, g = 170 and D = 10 give s = 0.507, with products at 563 and 167. For InN, g = 110 and D = 10 give s = 0.489, with products at 482 and 108.

The channel is open in all three materials. This does not hinge on the sine form. At the centre the products sum to ω_TO < ω₀, while at the edge they sum to 470, 900 and 710, above ω₀ in each case. Continuous branches must cross the required energy in between.

*Ridley, folded pairing.* In wurtzite the acoustic partner may instead lie at 1 − x. Put c = cos(πx/2), so that sin[π(1 − x)/2] = c and s² = 1 − c². Then

ω_TO + D(1 − c²) + ω_LA,e c = ω₀,
−Dc² + ω_LA,e c − (g − D) = 0.

The root finite as D → 0, rearranged as before, is

c = 2(g − D)/[ω_LA,e + √(ω_LA,e² − 4D(g − D))].

It gives products at 568 and 162 in GaN, and at 488 and 102 in InN. These differ little from the direct pairs because the TO branch is nearly flat.

*Vallée-Bogani, direct pairing.* Let Δ = ω₀ − ω_LO,e be the fall of the LO branch. Energy conservation gives

ω₀ − Δs² + ω_TA,e s = ω₀,
s(ω_TA,e − Δs) = 0.

The root s = 0 describes an LO phonon accompanied by an acoustic phonon of zero frequency, which is not a decay. The other root is s = ω_TA,e/Δ, and it lies in the zone if Δ ≥ ω_TA,e. For these branch shapes, the LO branch must fall from centre to edge by at least as much as the TA branch rises.

GaAs: Δ = 50, ω_TA,e = 62, s = 1.24.
GaN: Δ = 40, ω_TA,e = 140, s = 3.5.
InN: Δ = 40, ω_TA,e = 87, s = 2.2.

With these inputs and branch shapes, the direct pairing is closed along all three axes. In GaN and InN the products at the edge sum to 830 and 637, which exceed ω₀ by 100 and 47, more than rounding alone can remove. In GaAs the miss is small: at L the products sum to 240 + 62 = 302, against 290. Lowering the products and raising ω₀ by a common fraction opens the channel at

p = (302 − 290)/(302 + 290) = 2.0%.

Worst-case rounding would use up 10.5 of the 12 cm⁻¹, and the data may be wrong by more than their rounding. The GaAs verdict is therefore undecided. Directions other than [111] have not been examined for this channel either.

*Vallée-Bogani, folded pairing.* In wurtzite the TA partner may be at 1 − x:

ω₀ − Δ(1 − c²) + ω_TA,e c = ω₀,
Δc² + ω_TA,e c − Δ = 0.

The left side equals −Δ at c = 0 and ω_TA,e at c = 1. For any Δ > 0 it changes sign, so a solution exists within this description. Explicitly,

c = [−ω_TA,e + √(ω_TA,e² + 4Δ²)]/(2Δ).

For GaN, c = [−140 + √(19600 + 6400)]/80 = 0.266, with products at 693 and 37. For InN, c = 0.390, with products at 556 and 34.

In terms of energy and momentum, folding thus opens a channel that the direct pairing leaves closed. For these branch shapes, the condition is that the LO branch be lower at the folded centre than at the original one. A common input error of 2.8% in GaN or 3.5% in InN would remove that ordering.

The acoustic frequency itself is less secure than the existence of the crossing. Energy conservation gives ω_TA,e c = Δ(1 − c²) < Δ, so with these inputs the TA product lies below 40 in both nitrides. Rounding alone could place this bound anywhere between 30 and 50, and the value below it depends on the shape of the branches. Replacing s by x in both interpolation formulas moves it from 37 to 26 in GaN and from 34 to 22 in InN.

*What energy conservation leaves open.* A solution does not guarantee a nonzero coupling. Rotate the crystal by 120° about the axis. For wavevectors on the axis, longitudinal modes are unchanged, while circularly polarized transverse modes acquire exp(±2πi/3). The anharmonic energy is invariant, so a term with two longitudinal modes and one transverse mode must vanish. This removes both TO + LA and LO + TA exactly on the axis. Wurtzite also has a screw operation, a rotation by 180° with a shift by d, which carries each bilayer into the next. It leaves the initial LO mode and longitudinal displacements unchanged and reverses transverse ones. Hence gₙ₊₁ = gₙ for two longitudinal or two transverse products, so that g′ = 0, and gₙ₊₁ = −gₙ for one of each, the case just removed. Exactly on the axis the folded pairing therefore carries no coupling for any polarizations.

The energy mismatch, however, changes sign along the axis, and by continuity it also does so along nearby parallel lines. The crossing is therefore part of a surface that extends off the axis, where this rotation no longer imposes the prohibition. In wurtzite the screw reverses the off-axis wavevector together with the transverse polarization. For one longitudinal and one transverse product, the direct coupling is therefore odd in the offset and can start at first order, while the folded coupling is even and starts no earlier than second order. The strength of the coupling requires the cubic force constants and is not determined here.

**(c) Temperature law**

For one pair of product modes, write the relevant anharmonic terms as

H′ = V a b₁†b₂† + V* a†b₁b₂,

where a removes an LO phonon and b₁, b₂ remove the products. Let N be the LO occupation, and keep the products in equilibrium with

n(ω) = 1/[exp(ħω/kT) − 1].

In this part k is Boltzmann's constant. The squared matrix elements give a factor N(n₁ + 1)(n₂ + 1) for decay and (N + 1)n₁n₂ for the reverse process. If Γ(0) is the golden-rule rate at zero temperature,

dN/dt = −Γ(0)[N(n₁ + 1)(n₂ + 1) − (N + 1)n₁n₂]
= −Γ(0)[N(1 + n₁ + n₂) − n₁n₂].

The second line is the first with its brackets expanded. Energy conservation now relates n₁n₂ to the equilibrium LO occupation. With Xᵢ = exp(ħωᵢ/kT),

1 + n₁ + n₂ = (X₁X₂ − 1)/[(X₁ − 1)(X₂ − 1)],
n₁n₂ = 1/[(X₁ − 1)(X₂ − 1)].

Dividing the second by the first gives 1/(X₁X₂ − 1). Since ω₁ + ω₂ = ω₀, this is n₀ = n(ω₀). Hence

dN/dt = −Γ(T)(N − n₀),
Γ(T) = Γ(0)[1 + n(ω₁) + n(ω₂)].

The 1 is spontaneous decay. The occupations represent stimulated emission after the reverse process has been subtracted. Γ is the population decay rate and, if there is no pure dephasing, also the full width at half maximum in angular frequency.

The three channel laws are

Klemens: Γ(T)/Γ(0) = 1 + 2n(ω₀/2),
Ridley: Γ(T)/Γ(0) = 1 + n(ω_TO′) + n(ω₀ − ω_TO′),
Vallée-Bogani: Γ(T)/Γ(0) = 1 + n(ω_LO′) + n(ω₀ − ω_LO′),

where a prime marks a product frequency. The Klemens factor 2 counts two distinct modes, at q and −q.

*Limits.* At low temperature the less energetic product, ω_small, dominates the thermal part:

Γ(T)/Γ(0) − 1 ≈ exp(−ħω_small/kT),

with an extra factor 2 for equal products. At high temperature n(ω) ≈ kT/(ħω) − 1/2. The two halves cancel the 1, leaving

Γ(T)/Γ(0) ≈ (kT/ħ)(1/ω₁ + 1/ω₂) = kTω₀/(ħω₁ω₂).

For fixed ω₀ the product ω₁ω₂ is largest when the frequencies are equal. In this limit an equal split therefore gives the weakest relative growth, and a very uneven split a steep one.

*Numbers.* For wavenumbers the exponent is 1.4388ω/T, with ω in cm⁻¹ and T in K. For GaAs Klemens decay at 300 K it is 1.4388 × 145/300 = 0.695, so n = 0.996 and

Γ(300 K)/Γ(0) = 1 + 2 × 0.996 = 2.99.

For direct Ridley decay in GaN, n(562.6) = 0.072 and n(167.4) = 0.812, giving 1.88. The same evaluation gives these ratios at 300 K:

GaAs: Klemens 3.0; Ridley 11.
GaN: Ridley 1.9 for either pairing; folded Vallée-Bogani 6.2.
InN: Ridley 2.6 direct and 2.7 folded; folded Vallée-Bogani 6.7.

If input errors do open the Vallée-Bogani channel of GaAs at L, keeping TA at 62 fixes its partner at 290 − 62 = 228. The conditional ratio is then 4.4.

The large ratios come from low-frequency acoustic products and inherit their uncertainty. In GaAs the Ridley acoustic frequency is close to the LO–TO gap of 20, a difference between two rounded numbers that rounding alone could place between 10 and 30, which puts the ratio anywhere between about 8 and 22. In the nitrides, the second interpolation raises the folded Vallée-Bogani ratios from 6.2 to 8.5 in GaN and from 6.7 to 10 in InN. The Ridley ratios of the nitrides rest on much larger gaps: rounding keeps them within 1.8 to 2.0 in GaN and 2.4 to 2.9 in InN, a spread that still exceeds the difference between the two pairings.

A steep law does not imply a large rate, because each ratio is relative to that channel's own Γ(0). When several channels or pairs contribute,

Γ(T) = Σⱼ Γⱼ(0)[1 + n(ω₁ⱼ) + n(ω₂ⱼ)],

and the weights Γⱼ(0) depend on the couplings and on the number of final states. Energy conservation alone therefore cannot identify the dominant channel in GaAs, GaN or InN.

These laws describe decay into two phonons at lowest order in the cubic anharmonicity, with product frequencies independent of temperature. At the same order the LO phonon can also absorb a thermal phonon ω₁ and become a higher mode ω₂ = ω₀ + ω₁, with thermal factor n(ω₁) − n(ω₂), which vanishes at T = 0. The data used here contain no mode above ω₀, but in wurtzite GaN and InN the LO mode polarized in the basal plane lies a few cm⁻¹ above the one polarized along c, so this process is not excluded there. Thermal frequency shifts could matter most where a channel is nearly open or nearly closed, as for Vallée-Bogani decay in GaAs. Decay into three phonons, omitted here, brings in products of two occupations and hence a contribution proportional to T² at high temperature. The numerical output gives the ratios at 77 and 600 K and the high-temperature slopes.

Table of computed values

```
Rough inputs, cm^-1
       LO  LOe   TO  TOe  LAe  TAe  top
GaAs  290  240  270  260  210   62  230
GaN   730  690  560  570  330  140  340
InN   590  550  480  490  220   87  270
Sums to compare with LO, cm^-1
GaAs: 2*top = 460, LOe+TAe = 302, TOe+LAe = 470
GaN: 2*top = 680, LOe+TAe = 830, TOe+LAe = 900
InN: 2*top = 540, LOe+TAe = 637, TOe+LAe = 710
Common input error that reverses a verdict, percent
GaAs VB closed at L: 2.0
GaN Klemens closed: 3.5
GaN folded VB open: 2.8
InN Klemens closed: 4.4
InN folded VB open: 3.5
Open pairs: w1, w2 in cm^-1; Gamma(T)/Gamma(0)
material channel pairing     w1     w2   77K  300K  600K
GaAs Klemens direct    145.0  145.0  1.14  2.99  5.81
GaAs Ridley  direct    269.9   20.1  3.20 11.26 22.36
GaN  Ridley  direct    562.6  167.4  1.05  1.88  3.37
GaN  Ridley  folded    567.6  162.4  1.05  1.92  3.44
GaN  VB      folded    692.8   37.2  2.00  6.16 11.96
InN  Ridley  direct    482.4  107.6  1.15  2.59  4.86
InN  Ridley  folded    487.8  102.2  1.17  2.69  5.05
InN  VB      folded    556.1   33.9  2.13  6.74 13.16
GaAs VB at L, only if input errors open it:
GaAs VB      edge      228.0   62.0  1.47  4.39  8.61
Folded VB with linear acoustic interpolation:
GaN  VB      folded    703.6   26.4  2.57  8.46 16.55
InN  VB      folded    567.8   22.2  2.95  9.97 19.64
High-T slope of Gamma(T)/Gamma(0), 1/K
GaAs Klemens direct: 0.00959
GaAs Ridley direct: 0.03717
GaN Ridley direct: 0.00539
GaN Ridley folded: 0.00550
GaN VB folded: 0.01970
InN Ridley direct: 0.00790
InN Ridley folded: 0.00823
InN VB folded: 0.02174
hc/k = 1.4388 K cm
Numerical decay rate / golden rule = 1.008
```
